# Why smooth-barrier tunnelling does not display the electrode density of states

**Q:** I measure metal contacts on heavily doped n-type GaAs. The golden rule contains the density of states of both electrodes, so I expect to see it in the tunnel conductance. Is that a sound expectation for independent electrons?

**A:** Let us first count the electrons that arrive at the barrier, without approximating the barrier. Take $x$ along the current. Assume elastic tunnelling and an interface uniform enough to conserve the transverse wavevector $\mathbf k_\parallel$. A state moving right in the left electrode has velocity $v=\hbar^{-1}\partial E/\partial k_x>0$, and it crosses with probability $T$. With two spins, the left-to-right current per area is

$$J_{L\to R}=2e\int\!\frac{d^2k_\parallel}{(2\pi)^2}\int\!\frac{dk_x}{2\pi}\,v\,T f_L(1-f_R).$$

At fixed $\mathbf k_\parallel$, $dk_x=dE/(\hbar v)$. The factor $1/(2\pi\hbar v)$ is the density of right-moving states per length and spin, and the velocity in front cancels it:

$$\frac{dk_x}{2\pi}\,v=\frac{dE}{2\pi\hbar v}\,v=\frac{dE}{h}.$$

The reverse current has the same $T$: with one channel on each side, flux conservation makes the two transmissions equal. Since $f_L(1-f_R)-f_R(1-f_L)=f_L-f_R$,

$$J=\frac{2e}{h}\int dE\,(f_L-f_R)\int\frac{d^2k_\parallel}{(2\pi)^2}\,T(E,\mathbf k_\parallel).$$

A slow band has many states per energy, but each of them reaches the barrier rarely.

**Q:** Then the band structure has gone altogether?

**A:** No. The $\mathbf k_\parallel$ integral runs over open channels, those with a propagating state at energy $E$. Their number is set by the area of the constant-energy surface projected on the contact plane, with each $\mathbf k_\parallel$ counted once for every right-moving state it carries. This is not the density of states.

A cubic tight-binding band shows the difference. With hopping, lattice constant and $\hbar$ set to one, going from $E=-4$ to $E=0$ raises the density of states from 0.0484 to 0.1428, a factor 2.95. The forward flux per energy rises from 0.0294 to 0.1004, a factor 3.4. The open-channel fraction divided by $2\pi$ is 0.0294 and 0.1003 at the same energies, so the flux follows the channels.

**Q:** But $T$ could itself contain a velocity. Then the density of states would return through the back door.

**A:** It could, and this is where smoothness is needed. For a band edge $U(x)$ and mass $m(x)$, the wave equation at fixed $\mathbf k_\parallel$ is

$$-\frac{\hbar^2}{2}\frac{d}{dx}\left(\frac1m\frac{d\psi}{dx}\right)+U\psi=E\psi,$$

where $E$ now means the energy of motion along $x$ for the mass at the barrier. Where the mass differs, $U$ includes the resulting shift of the transverse energy $\hbar^2k_\parallel^2/2m$. Put $\psi=A e^{i\theta}$ with $\theta'=k$ and $A$ real. Then

$$\left(\frac{\psi'}m\right)'=\left[\left(\frac{A'}m\right)'-\frac{k^2A}{m}+i\frac{kA'}m+i\left(\frac{kA}m\right)'\right]e^{i\theta}.$$

If $A$ and $m$ vary little over a distance $1/k$, the first term is negligible beside the second. The real part gives $\hbar^2k^2/2m=E-U$. The imaginary part, multiplied by $A$, is

$$\frac{kAA'}m+A\left(\frac{kA}m\right)'=\left(\frac{kA^2}{m}\right)'=0.$$

Since $v=\hbar k/m$, this says $A\propto v^{-1/2}$. The wave grows where it slows down, keeps its flux, and at this order is not reflected. A gradual change of band therefore leaves no velocity factor behind.

**Q:** That covers the allowed regions. What happens at the turning points, where $v$ vanishes and your approximation fails?

**A:** There we use the solution for a locally linear band edge. Let the barrier lie between $a$ and $b$, with $\hbar\kappa=\sqrt{2m(U-E)}$, $v_\kappa=\hbar\kappa/m$ and $S=\int_a^b\kappa\,dx$. Near each turning point the solutions are Airy functions of a scaled distance $z$, positive inside the barrier. With $\zeta=\tfrac23|z|^{3/2}$, their asymptotic forms are

$$\begin{aligned}
z<0:&\quad \mathrm{Ai}\simeq\frac{\sin(\zeta+\pi/4)}{\sqrt\pi|z|^{1/4}},\quad \mathrm{Bi}\simeq\frac{\cos(\zeta+\pi/4)}{\sqrt\pi|z|^{1/4}},\\
z>0:&\quad \mathrm{Ai}\simeq\frac{e^{-\zeta}}{2\sqrt\pi z^{1/4}},\quad \mathrm{Bi}\simeq\frac{e^{\zeta}}{\sqrt\pi z^{1/4}}.
\end{aligned}$$

Near the turning point both $v$ and $v_\kappa$ vary as $|z|^{1/2}$, so the factors $|z|^{-1/4}$ are the WKB amplitudes.

At $b$ we need a purely outgoing wave, $\mathrm{Bi}+i\,\mathrm{Ai}\propto e^{i(\zeta+\pi/4)}$. Inside the barrier its Bi part dominates. An outgoing wave $v^{-1/2}e^{i\int k\,dx}$, which has unit flux, thus joins, up to a phase, to

$$v_\kappa^{-1/2}e^{\int_x^b\kappa\,dx'}=e^{S}\,v_\kappa^{-1/2}e^{-\int_a^x\kappa\,dx'}.$$

Seen from $a$, this decays into the barrier, so it is an Ai function there. The factor ½ in the decaying form of Ai means that outside it joins to

$$2e^S v^{-1/2}\sin(\zeta+\pi/4)=e^Sv^{-1/2}\left[-ie^{i(\zeta+\pi/4)}+ie^{-i(\zeta+\pi/4)}\right].$$

Here $\zeta=\int_x^a k\,dx'$ decreases to the right, so the second exponential is the incident wave. Its flux is $e^{2S}$ for unit transmitted flux. Hence, for an opaque barrier with soft edges,

$$T=e^{-2S}.$$

The prefactor is one, whatever the velocities deep in the electrodes, provided they are reached gradually on the scale of the local wavelength. On the 10 nm barrier below, raising the left band bottom with a grading length $\ell$ of 4 nm (all gradings here have the logistic shape $1/(1+e^{x/\ell})$ unless stated) changes $T$ by 0.1% if 50 meV of kinetic energy remains, but by factors from 0.63 to 1.58, depending on position, if only 2 meV remains. The mass and band edge inside the barrier still enter through $\kappa$.

For a barrier $V_0/\cosh^2(x/a)$ with $V_0=0.5$ eV, $E=0.2$ eV and mass 0.067 (in free-electron masses, as below), numerical solution of the wave equation gives $T/e^{-2S}=1.087$ at $a=10$ nm and 1.043 at 20 nm. Doubling the width halves the logarithmic error, as expected of a correction to a slowly-varying limit.

**Q:** How do I reconcile this with the golden rule, where the densities of states are written explicitly?

**A:** By asking what the matrix element must be. Consider a level in a left box. The electron strikes the barrier once per round trip, $\tau=2\int dx/v$, so its escape rate is $T/\tau$. The quantization condition is $\int k\,dx=n\pi+\text{constant}$. Differentiating it, with $\partial k/\partial E=1/(\hbar v)$ and the slow energy dependence of the constant neglected, gives

$$\rho_L=\frac{dn}{dE}=\frac1{\pi\hbar}\int\frac{dx}{v}=\frac{\tau}{2\pi\hbar}.$$

Equating $T/\tau$ to the golden-rule rate,

$$\frac{T}{2\pi\hbar\rho_L}=\frac{2\pi}{\hbar}|M|^2\rho_R
\quad\Rightarrow\quad T=4\pi^2|M|^2\rho_L\rho_R.$$

These are densities per spin for one transverse channel. If $T$ does not depend on the bulk velocities, then $|M|^2\propto1/(\rho_L\rho_R)$. The reason is normalization: in a slow electrode the electron spends more of its time away from the barrier, so a normalized state has less weight at the barrier. Treating $M$ as constant while changing $\rho$ drops this effect and produces a density-of-states signal that the smooth model does not have.

**Q:** Can you obtain $M$ without assuming the answer?

**A:** Yes, from an avoided crossing. When a left and a right level are aligned, coupling splits them by $2|M|$. I took two 60 nm boxes separated by a $\cosh^{-2}$ barrier with $a=4$ nm, and a level at 0.217 eV. The mass deep in the right box was then raised fourfold, gradually, with a small bias there to realign the levels.

The right-hand density of states rose from 26.98 to 43.26 per eV, a factor 1.603. It did not double because part of the box kept its light mass. The squared matrix element fell from $1.371\times10^{-8}$ to $8.56\times10^{-9}$ eV², a factor 0.625, and the product of the two factors is 1.001. For the first case,

$$4\pi^2(1.371\times10^{-8})(26.98)^2=3.94\times10^{-4},$$

while a separate scattering calculation gives $T=3.97\times10^{-4}$. The two agree within 1%. The levels were found on a 0.1 nm mesh; in the continuum limit the first $|M|^2$ is $1.374\times10^{-8}$ eV², 0.2% higher.

**Q:** Suppose the electrode changes abruptly instead. Do I then see its density of states?

**A:** You see interference, which depends on where the step is. Let the velocity be $v_i$ in a layer next to the barrier and $v_o$ farther out, with $r=v_i/v_o$. An opaque barrier reflects nearly everything, so the layer holds a standing wave $C\cos\theta$, where $\theta$ is its phase at the step. Its derivative divided by the mass has magnitude $v_iC|\sin\theta|/\hbar$. Both quantities are continuous there. The incoming part outside therefore has squared amplitude

$$\frac{C^2}{4}\left(\cos^2\theta+r^2\sin^2\theta\right).$$

Multiply by $v_o$ for the incident flux. Without the step, the flux incident on the barrier for the same standing wave would be $v_iC^2/4$. Since the transmitted flux is the same, the transmission changes by

$$\frac{T}{T_0}=\frac{r}{\cos^2\theta+r^2\sin^2\theta}.$$

For $r>1$ this lies between $1/r$ and $r$. With $t=r\tan\theta$, its mean over one fringe is

$$\frac1\pi\int_{-\pi/2}^{\pi/2}\frac{r\,d\theta}{\cos^2\theta+r^2\sin^2\theta}
=\frac1\pi\int_{-\infty}^{\infty}\frac{dt}{1+t^2}=1.$$

I tried this on the 10 nm barrier by raising the outer mass ninefold. At fixed kinetic energy $v\propto m^{-1/2}$, so the density of states per channel triples. Moving an abrupt step through one fringe gave factors from 0.334 to 2.969 on 48 sampled positions, with mean 1.000; a finer scan reaches 0.333 and 3.000, the bounds $1/r$ and $r$. Spreading the same change smoothly, with a grading length of 4 nm, gave 0.99995 with the grading centred 60 nm from the barrier top, and 1.00000 with it at 80 nm. The final density of states is the same in both cases, and only the abruptness differs.

**Q:** My metal–semiconductor interface is abrupt on the metal side. What survives there?

**A:** A prefactor. Put the interface at $x=0$ and send in a wave of unit amplitude from the metal. Let $R$ be the reflected amplitude and $s$ the amplitude of the decaying wave at the interface. For an opaque barrier the returning wave inside it is negligible. If $\kappa$ also varies slowly, continuity of $\psi$ and $\psi'/m$ gives

$$1+R=s,\qquad i v_m(1-R)=-v_\kappa s.$$

The second equation is $1-R=i(v_\kappa/v_m)s$. Adding the first,

$$2=s\left(1+i\frac{v_\kappa}{v_m}\right),\qquad |s|^2=\frac{4v_m^2}{v_m^2+v_\kappa^2}.$$

By the connection found at $b$, the flux leaving the soft side is $|s|^2v_\kappa e^{-2S}$, with $v_\kappa$ taken at the interface. Dividing by the incident flux $v_m$,

$$T=F e^{-2S},\qquad F=\frac{4v_mv_\kappa}{v_m^2+v_\kappa^2}.$$

If $v_m\gg v_\kappa$, then $F\simeq4v_\kappa/v_m$, which does vary as the metal's density of states per channel. If $v_m\ll v_\kappa$, then $F\simeq4v_m/v_\kappa$ and the trend is opposite. At $v_m=v_\kappa$ the factor has its maximum, 2, and is insensitive to small changes of $v_m$.

The matching rule is an assumption, because a metal wave and a GaAs envelope ride on different Bloch functions. Flux is equally conserved if, on entering the semiconductor, $\psi$ is multiplied by a number $\alpha$ and $\psi'/m$ is divided by it. This replaces $v_\kappa$ by $\alpha^2v_\kappa$ in $F$. Flux is also conserved if $\psi'/m$ jumps in proportion to $\psi$, as at an interface potential $g\,\delta(x)$; for $\alpha=1$ this replaces $v_\kappa$ in the denominator of $F$ by $v_\kappa+2g/\hbar$. Envelope theory fixes neither $\alpha$ nor $g$; the numbers below take $\alpha=1$ and $g=0$ unless stated.

**Q:** Put in numbers for my kind of contact.

**A:** Take $5\times10^{18}$ donors per cm³, a barrier of 0.8 eV above the metal Fermi level, mass 0.067 and relative permittivity 12.9. Measure energy from the conduction edge in the bulk GaAs. A parabolic band gives $E_F=0.159$ eV, so the total bending is $V_s=0.959$ eV. Complete depletion gives

$$V(x)=V_s(1-x/W)^2,\qquad W=\sqrt{\frac{2\varepsilon V_s}{e^2N}}=16.5\ \text{nm}.$$

For the exponent, set $u=\sqrt{V_s}(1-x/W)$, so that $V=u^2$ and $|dx|=(W/\sqrt{V_s})du$. The constants combine into

$$\frac{\sqrt{2m}}{\hbar}\frac{W}{\sqrt{V_s}}=\frac2\hbar\sqrt{\frac{m\varepsilon}{e^2N}}\equiv\frac1{E_{00}},\qquad E_{00}=44.7\ \text{meV}.$$

Therefore

$$\begin{aligned}
2S&=\frac2{E_{00}}\int_{\sqrt E}^{\sqrt{V_s}}\sqrt{u^2-E}\,du\\
&=\frac{\sqrt{V_s(V_s-E)}-E\,\mathrm{arcosh}\sqrt{V_s/E}}{E_{00}}.
\end{aligned}$$

The integral follows because the derivative of $u\sqrt{u^2-E}-E\,\mathrm{arcosh}(u/\sqrt E)$ is $2\sqrt{u^2-E}$. At the Fermi level,

$$2S=\frac{0.876-0.246}{0.0447}=14.1,\qquad e^{-2S}=7.5\times10^{-7}.$$

Now take a model metal of free-electron mass whose band bottom is 3 eV below the Fermi level. In common units $v_m=\sqrt3=1.73$ and $v_\kappa=\sqrt{0.8/0.067}=3.46$, so $F=1.60$. The formula gives $T=1.20\times10^{-6}$, and numerical solution gives $1.25\times10^{-6}$, 4% higher.

**Q:** And if I choose a metal with a different density of states?

**A:** Hold the barrier fixed and put the band bottom at 12 eV. This halves the metal's density of states per channel. The transmission rises by a factor 1.22, because $v_m$ is now close to $v_\kappa$ and $F=2.00$ (the ratio of the two values of $F$ alone is 1.25). So with this matching rule the change is neither a halving nor even in that direction. Nor is it the doubling of this metal's bulk density of states, which grows as the square root of the depth. For $v_m\ll v_\kappa$, $F\propto v_m$ happens to scale like that bulk density, but at a depth of 48 eV the bulk density is fourfold while the conductance is 0.98 of its 3 eV value. An interface potential of $-0.5$ or $+0.5$ eV nm turns the factor 1.22 into 0.57 or 1.62. The outcome depends on the rule: with $\alpha^2=0.067$, which makes $\psi'/\psi$ continuous, the 3 eV metal gives $T=3.9\times10^{-7}$ and the 12 eV metal multiplies it by 0.51.

Next keep the metal 3 eV deep at the contact, but lower its band bottom smoothly to 12 eV, centred 6 nm inside. For a grading length of 0.4 nm, the ratio of the transmission to that of the uniform 3 eV metal is 1.00000. Sharpening the grading to 0.05 nm makes it 1.12 at this position; moving the step through a fringe gives 0.89 to 1.12 with mean 1, the interference found above. In this model the interface responds to the velocity beside it, not to the bulk density of states beyond a smooth transition.

**Q:** What does this mean for the conductance I measure, and does the GaAs density of states show?

**A:** At zero temperature and small voltage $V_b$, the Fermi factors select an energy window $eV_b$. For an isotropic mass, $E_x=E_F-\hbar^2k_\parallel^2/2m$, so $d^2k_\parallel/(2\pi)^2$ becomes $m\,dE_x/(2\pi\hbar^2)$ and

$$G=\frac{2e^2}{h}\frac{m}{2\pi\hbar^2}\int_0^{E_F}T(E_x)\,dE_x.$$

Differentiating the exponent with respect to energy gives

$$-\frac{d(2S)}{dE}=\frac{\mathrm{arcosh}\sqrt{V_s/E}}{E_{00}}=\frac{1.547}{0.0447\ \text{eV}}\approx35\ \text{eV}^{-1}$$

at $E_F$. Electrons within about 29 meV of normal incidence thus dominate, carrying two thirds of $G$. The constants before the integral equal $1.08\times10^9$ S/(cm² eV), which gives the estimate

$$G\approx(1.08\times10^9)(1.25\times10^{-6})(0.029)\approx39\ \text{S/cm}^2.$$

The full integral gives 36 S/cm². It lets the metal's energy along $x$ fall by as much as $E_x$ does. With $\mathbf k_\parallel$ conserved and a free-electron mass in the metal, that energy falls by only 0.067 of this amount. For the electrons that dominate, the difference is about 1% of the metal's kinetic energy, and it changes $F$ by less. The estimate is high because the logarithmic slope of $e^{-2S}$ steepens at lower $E_x$. For the 12 eV metal $G$ is 45 S/cm².

To look for the GaAs density of states, hold the barrier profile fixed and compare energies $E_F/2$ and $E_F$. The density of states grows by $\sqrt2$ and the number of channels by 2, but the transmission summed over channels grows by 25. The exponential dominates, and what multiplies it is a sum over channels.

**Q:** Does the cancellation hold right down to the GaAs band edge, where the velocity vanishes?

**A:** No. The local wavelength diverges there, so no fixed profile remains smooth on its scale. The parabolic edge asks for $E\gg E_{00}$; at the Fermi level the ratio is 3.6.

To find the true limit, start from a transmitted amplitude $t$ at the depletion edge, where $\psi=t$ and $\psi'=ikt$. As $k\to0$ the slope vanishes. Integrating back to the metal then gives values of $\psi/t$ and $\psi'/t$ that are real at $k=0$ and cannot both vanish. The incident amplitude there is $(\psi-i\psi'/k_m)/2$, with $k_m$ the metal's wavevector and $\psi'$ taken on the metal side, so it is $t$ times a finite, non-zero coefficient. The transmitted flux is $v|t|^2$, so $T\propto v\propto\sqrt E$. Numerically, raising $E$ from 0.1 to 0.4 meV multiplies $T$ by 2.02.

WKB instead tends to a finite value, so it must overestimate $T$ sufficiently near the edge. The approach is not monotonic: the numerical $T$ exceeds $Fe^{-2S}$ by 21% at 50 meV and by 10% at 5 meV. Even in this failure, the current per channel starts as $v$, whereas the density of states per channel diverges as $1/v$.

**Q:** How close is 36 S/cm² to a real contact?

**A:** The parameters are rough typical values for heavily doped n-type GaAs, but the conductance is a model value, good to an order of magnitude at best. Among the systematic corrections to the model, the largest I sized is the dispersion in the gap. A two-band form with the room-temperature gap of 1.42 eV lowers $\kappa$ and multiplies $e^{-2S}$ by 11.5 at fixed $E_F$. The low-temperature gap of 1.52 eV gives 9.6, and letting $E_F$ follow the same dispersion lowers that to 8.0. With the energy-dependent mass $m(1+\epsilon/E_g)$, $\epsilon$ measured from the local conduction edge, used in the wave equation and the matching, and with $\mathbf k_\parallel$ conserved at fixed total energy (the $E_x$ integral above holds only for a parabolic band), the corresponding factors on $G$ are 8.1, 7.0 and 5.7, and the 12 eV metal conducts 1.5 times as well as the 3 eV one instead of 1.24. The image force gives a factor 1.5 with the static permittivity (1.6 with the optical value 10.9), and electrons spilling into the depletion edge give 0.36, both on $e^{-2S}$. Softening the image potential to $1/(x+x_0)$ with $x_0=0.1$ or 0.3 nm gives a factor 1.36 or 1.27 on $T$. These were sized one at a time, so their product is no prediction. The inputs matter as much: a barrier of 0.7 or 0.9 eV multiplies $G$ by 8.2 or 0.12, lowering it by only 10 meV gives 1.24, as much as the change from the 3 eV to the 12 eV metal, and a mass of 0.063 gives 1.7 with $E_F$ following it at fixed density (1.46 at fixed $E_F$). At fixed chemical potential, temperature multiplies $G$ by 1.10 at 77 K and by 4.5 at 300 K (4.3 if the chemical potential shifts at fixed density and the barrier stays 0.8 eV above it). About a fifth of the 300 K value comes from $E_x$ above 0.3 eV, where a single parabolic band is no longer adequate. A volume $W^3$ holds about 23 donors; treating a one-sigma change in that number as a uniform change of doping multiplies $e^{-2S}$ by 0.17 or 3.6 at fixed $E_F$, and by 0.12 or 4.7 if $E_F$ follows the density ($G$ by 0.10 or 5.4), a spread comparable to the dispersion correction. Random donors also scatter electrons between transverse channels, which I have not sized. The peak field, 1.16 MV/cm, is high, but at zero bias the valence edge at the surface stays 0.46 eV below the bulk conduction edge, so no interband window is open.

**Q:** So when may I read a structure in my conductance as a density of states?

**A:** Within this independent-electron model, with $\mathbf k_\parallel$ conserved, first ask whether it could come from $\kappa$ or from the opening of channels. If neither explains it, look for a place where the band changes within a fraction of a wavelength or where its slope or curvature jumps: in the graded metal above, a 10–90% width of 0.31 wavelength changed $T$ by up to 12%, and a width of one wavelength by less than 0.1%. The shape matters: a linear ramp with a 10–90% width of one wavelength still changes $T$ by up to 8%, and a half-cosine ramp, whose slope is continuous but whose curvature jumps at the ends, by 2%. For a single abrupt metal interface with $\alpha=1$ and $g=0$, the prefactor follows the density of states per channel only when $v_m\gg v_\kappa$. With $\psi$ and $\psi'/m$ continuous, our example has $v_m\lesssim v_\kappa$ for both model metals, so that reading would be wrong there. For a real interface the velocity that $v_m$ is compared with depends on the matching, through $\alpha$ and any interface potential $g$, and these must come from an atomistic description. For example, $g=-0.67$ eV nm cancels $v_\kappa$ in the denominator of $F$, and the 12 eV metal then transmits 0.50 as well as the 3 eV one, the ratio of their densities of states per channel. The numerical output below gives further digits for the main cases.

## Calculated quantities

```
Cubic band (hopping = lattice constant = hbar = 1):
 E=-4.0: DOS 0.0484, flux 0.0294, open channels/2pi 0.0294
 E=-2.5: DOS 0.0932, flux 0.0615, open channels/2pi 0.0616
 E= 0.0: DOS 0.1428, flux 0.1004, open channels/2pi 0.1003
Smooth barrier: height 0.5 eV, energy 0.2 eV, mass 0.067
 a=10 nm: T exact 4.285e-10, exp(-2S) 3.940e-10, ratio 1.0874
 a=20 nm: T exact 1.619e-19, exp(-2S) 1.552e-19, ratio 1.0428
 graded electrode, DOS x2: T ratio 0.99998; DOS x3: 0.99995
 abrupt electrode, DOS x3: T ratio from 0.334 to 2.969, mean over fringe 1.0002
Two 60 nm boxes, barrier a=4 nm, level 0.2170 eV, rho_L 26.98 /eV
 right mass x1: rho_R 26.98 /eV, |M|^2 1.371e-08 eV^2, 4pi^2 M^2 rho rho 3.939e-04, T 3.970e-04
 right mass x4: rho_R 43.26 /eV, |M|^2 8.562e-09 eV^2, 4pi^2 M^2 rho rho 3.945e-04, T 3.972e-04
 rho_R ratio 1.603, |M|^2 ratio 0.625, product 1.001
n-GaAs contact: donors 5.0e+18 cm^-3, eps_r 12.9, barrier 0.8 eV, gap 1.42 eV
 E_F 0.1591 eV, band bending 0.9591 eV, width 16.54 nm, peak field 1.16 MV/cm
 E00 44.66 meV, E_F/E00 3.56, k_F*width 8.75
 tunnel length 9.80 nm, 2S 14.103, exp(-2S) 7.502e-07
 metal 3 eV deep: T 1.250e-06, F 1.602, T/(F exp(-2S)) 1.0401
 metal 12 eV deep: T 1.530e-06, F 2.000, T/(F exp(-2S)) 1.0195
 width x4, metal 3 eV: T/(F exp(-2S)) 1.0119
 metal 1D DOS ratio deep/shallow 0.500, T ratio 1.223
 metal 3 eV at contact, graded to 12 eV: T/T(3 eV) 1.00000
 T(0.4 meV)/T(0.1 meV) 2.020
 E=5 meV: T exact/(F exp(-2S)) 1.099
 E=50 meV: T exact/(F exp(-2S)) 1.212
 G (3 eV metal) exact 36.23, exp(-2S) only 21.98, with F 34.89 S/cm^2
 G (12 eV metal) exact 44.90 S/cm^2
 from E_F/2 to E_F: GaAs DOS x1.414, channels x2, channel-summed T x25.08
Neglected effects, factor on exp(-2S) or G:
 image force x1.51, two-band dispersion x11.50, electron spill x0.36
 temperature 77 K: G x1.10
 temperature 300 K: G x4.49
 donors in width^3: 22.6; one-sigma change x0.17 to x3.61
 surface valence edge lies 0.461 eV below bulk conduction edge
```
